# Phase Diffusion and the Nonlinear Linewidth of a Spin-Torque Oscillator: verification in Python

```python
"""
Result under test: above threshold, the phase-diffusion linewidth (FWHM,
angular frequency) of a nonlinear oscillator is q*(1 + nu**2), provided the
noise is weak and isotropic and the linewidth is far below gamma.

Device: axially symmetric macrospin, z = cos(theta), with
  omega(z) = gyro*(field - bd*z)       precession rate
  beta(z)  = b/(1 - lam*z)             spin-torque pumping, constant current
  Gamma    = alpha*omega - beta        net damping, zero at z0
  L        = free-layer spin in hbar
  D        = alpha*kB*T/(hbar*L)       angular diffusion coefficient
  q        = 2*D/sin(theta0)**2        relative noise variance rate
  gamma    = amplitude relaxation rate
  nu       = (d omega/dz)/(d Gamma/dz) at z0
bd is the demagnetizing field minus the perpendicular anisotropy field.
All calculations are in SI units unless a scaled time is stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigs

rng = np.random.default_rng(12345)
gyro = sc.physical_constants["electron gyromag. ratio"][0]

# Rough typical inputs for a CoFeB/MgO nanopillar
diameter, thickness = 100e-9, 1.8e-9
magnetization, alpha, temperature = 1.2e6, 0.01, 300.0
field, bd_device, lam = 0.5, 0.010, 0.35
theta0 = np.deg2rad(60.0)
z0, sin2 = np.cos(theta0), np.sin(theta0)**2
area = np.pi*diameter**2/4
L = magnetization*area*thickness/(gyro*sc.hbar)


def omega(z, bd):
    return gyro*(field - bd*z)


def pump(z, bd):
    return alpha*omega(z0, bd)*(1 - lam*z0)/(1 - lam*z)


def linear_theory(bd, temp):
    """Return q, gamma and nu from the closed formulas."""
    diffusion = alpha*sc.k*temp/(sc.hbar*L)
    bracket = gyro*bd + lam*omega(z0, bd)/(1 - lam*z0)
    return 2*diffusion/sin2, alpha*sin2*bracket, gyro*bd/(alpha*bracket)


def white_width(bd, temp):
    q, _, nu = linear_theory(bd, temp)
    return q*(1 + nu**2)


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def torque(m, precession, net_damping):
    """Landau-Lifshitz precession, damping and spin torque."""
    axis = np.array([np.zeros_like(m[2]), np.zeros_like(m[2]),
                     np.ones_like(m[2])])
    m_cross_axis = cross(m, axis)
    return -precession*m_cross_axis - net_damping*cross(m, m_cross_axis)


# --- Vector torques give dw/dt = (i*omega - Gamma)*w, w = tan(theta/2)e^(i phi)
def complex_rate(z, azimuth, bd):
    s = np.sqrt(1 - z*z)
    m = np.array([s*np.cos(azimuth), s*np.sin(azimuth), z])
    dm = torque(m, omega(z, bd), alpha*omega(z, bd) - pump(z, bd))
    w = (m[0] + 1j*m[1])/(1 + m[2])
    dw = (dm[0] + 1j*dm[1])/(1 + m[2]) - w*dm[2]/(1 + m[2])
    return dw/w


for z_test, azimuth in ((-0.4, 0.3), (0.2, 2.0), (0.8, 4.5)):
    expected = (1j*omega(z_test, bd_device)
                - alpha*omega(z_test, bd_device) + pump(z_test, bd_device))
    assert abs(complex_rate(z_test, azimuth, bd_device)/expected - 1) < 1e-10

q0, gamma0, nu0 = linear_theory(bd_device, temperature)
dz = 1e-4
rate_change = (complex_rate(z0 + dz, 0.7, bd_device)
               - complex_rate(z0 - dz, 0.7, bd_device))
assert abs(-rate_change.imag/rate_change.real/nu0 - 1) < 1e-5
assert abs(sin2*rate_change.real/(2*dz)/gamma0 - 1) < 1e-5


# --- Stochastic vector dynamics (Stratonovich, Heun method)
def stochastic_step(m, dt, precession, net_damping, diffusion):
    kick = np.sqrt(2*diffusion*dt)*rng.standard_normal(m.shape)

    def change(v):
        return (dt*torque(v, precession(v[2]), net_damping(v[2]))
                + cross(kick, v))
    first = change(m)
    new = m + 0.5*(first + change(m + first))
    return new/np.sqrt((new**2).sum(axis=0))


def ensemble(count, z):
    m = np.zeros((3, count))
    m[0], m[2] = np.sqrt(1 - z*z), z
    return m


# Zero current: D = alpha*kT/L must produce the Boltzmann mean of z.
# Scaled units: gyro*field = 1, bd/field = 0.5, kT/L = 0.4.
test_alpha, thermal = 0.5, 0.4
spins, means = ensemble(20000, 0.5), []
for step in range(1000):
    spins = stochastic_step(spins, 0.02, lambda z: 1 - 0.5*z,
                            lambda z: test_alpha*(1 - 0.5*z),
                            test_alpha*thermal)
    if step >= 500:
        means.append(spins[2].mean())


def boltzmann(z):
    return np.exp((z - 0.25*z*z)/thermal)


mean_exact = quad(lambda z: z*boltzmann(z), -1, 1)[0]/quad(boltzmann, -1, 1)[0]
assert abs(np.mean(means) - mean_exact) < 0.01


def phase_variance(t, q, nu):
    """Phase variance with time and rates scaled by gamma."""
    return q*(t + nu**2*(t + np.expm1(-t)))


# Driven device at 30 K, in the frame rotating at omega(z0), time in 1/gamma.
q_cold, gamma_cold, nu_cold = linear_theory(bd_device, 30.0)
diffusion_cold = q_cold*sin2/2/gamma_cold
dt = 0.01
spins = ensemble(20000, z0)
phase = np.zeros(20000)
sim_rows = []
for step in range(1, 1001):
    old = spins[0] + 1j*spins[1]
    spins = stochastic_step(
        spins, dt,
        lambda z: (omega(z, bd_device) - omega(z0, bd_device))/gamma_cold,
        lambda z: (alpha*omega(z, bd_device) - pump(z, bd_device))/gamma_cold,
        diffusion_cold)
    if step == 500:
        angle_variance = spins[2].var()/sin2
        # sampling error is about 1 percent
        assert abs(angle_variance/diffusion_cold - 1) < 0.06
    if step > 500:
        phase += np.angle((spins[0] + 1j*spins[1])*old.conj())
        if step - 500 in (25, 100, 500):
            t = (step - 500)*dt
            law = phase_variance(t, q_cold/gamma_cold, nu_cold)
            sim_rows.append((t, phase.var(), law))
            assert abs(phase.var()/law - 1) < 0.06


# --- Full nonlinear Fokker-Planck operator, angular sector exp(i*phi)
def fokker_planck_width(bd, temp, cells=600):
    q, gamma, _ = linear_theory(bd, temp)
    diffusion = q*sin2/2
    spread = np.sqrt(sin2*diffusion/gamma)
    edges = np.linspace(z0 - 8*spread, z0 + 8*spread, cells + 1)
    h = edges[1] - edges[0]
    mid, inner = (edges[1:] + edges[:-1])/2, edges[1:-1]
    net = alpha*omega(inner, bd) - pump(inner, bd)
    left = (1 - inner**2)*(net/2 + diffusion/h)/h
    right = (1 - inner**2)*(net/2 - diffusion/h)/h
    main = (-diffusion/(1 - mid**2)
            - 1j*(omega(mid, bd) - omega(z0, bd)))
    main[:-1] -= left
    main[1:] += right
    matrix = diags([left/gamma, main/gamma, -right/gamma], [-1, 0, 1],
                   format="csc", dtype=complex)
    value = eigs(matrix, k=1, sigma=0.05, return_eigenvectors=False)[0]
    return -2*value.real*gamma


# Weak noise: the law must hold for either sign and any size of nu.
cold_linear = fokker_planck_width(0.0, 3.0)
for bd in (-0.010, 0.005, 0.010, 0.020):
    nu = linear_theory(bd, 3.0)[2]
    cold_width = fokker_planck_width(bd, 3.0)
    assert abs(cold_width/white_width(bd, 3.0) - 1) < 0.004
    assert abs(cold_width/cold_linear/(1 + nu**2) - 1) < 0.004
cold_ratio = fokker_planck_width(bd_device, 3.0)/cold_linear
fp_device = fokker_planck_width(bd_device, temperature)
assert abs(fp_device/white_width(bd_device, temperature) - 1) < 0.10

# --- The frequency-noise spectrum must reproduce the phase variance.
for t in (0.3, 2.0, 6.0):
    coloured = quad(lambda f: nu0**2/(1 + f*f)*(t*np.sinc(f*t/2/np.pi))**2,
                    0, 200, limit=1000)[0]/np.pi
    assert abs((t + coloured)/phase_variance(t, 1.0, nu0) - 1) < 1e-4


# --- Line shape from the coherence exp(-variance/2), rates in units of gamma
def spectral_width(q, nu):
    upper_time = (70 + nu**2*q)/(q*(1 + nu**2))
    end = brentq(lambda t: phase_variance(t, q, nu)/2 - 35, 0, upper_time*1.01)
    times = np.linspace(0, end, 200001)
    coherence = np.exp(-phase_variance(times, q, nu)/2)
    coherence[0] *= 0.5
    coherence[-1] *= 0.5
    peak = coherence.sum()
    top = min(q*(1 + nu**2), 3*abs(nu)*np.sqrt(q/2) + q)
    return 2*brentq(lambda f: (coherence*np.cos(f*times)).sum() - peak/2,
                    0, top)


weak_q = q0/gamma0/100
assert abs(spectral_width(weak_q, nu0)/(weak_q*(1 + nu0**2)) - 1) < 0.002
gaussian_width = 2*np.sqrt(2*np.log(2))*600*np.sqrt(0.5/2)
assert abs(spectral_width(0.5, 600.0)/gaussian_width - 1) < 0.02
line_device = spectral_width(q0/gamma0, nu0)*gamma0
width0 = white_width(bd_device, temperature)
assert width0 < 0.2*gamma0
assert abs(line_device/width0 - 1) < 0.03

# --- Operating current and sizes of neglected effects
polarization = np.sqrt(lam)
beta0 = pump(z0, bd_device)
current = 2*sc.e*L*beta0*(1 - lam*z0)/polarization
threshold = 2*sc.e*L*alpha*omega(1.0, bd_device)*(1 - lam)/polarization
assert current > threshold
resistance_area, barrier = 2e-12, 1e-9          # ohm m^2 (parallel), m
resistance = resistance_area/area*(1 + lam)/(1 - lam*z0)
voltage = current*resistance
voltage_slope = lam/(1 - lam*z0)                # d ln(voltage)/dz


def altered_width(extra_slope):
    """Linewidth when another effect adds extra_slope to d omega/dz."""
    w_slope = -gyro*bd_device + extra_slope
    g_slope = alpha*w_slope - beta0*voltage_slope
    return q0*(1 + (w_slope/g_slope)**2)


assert abs(altered_width(0.0)/width0 - 1) < 1e-10
field_like_ratio = 0.2
field_like = field_like_ratio*beta0*voltage_slope
vcma = 30e-15                                   # J/(V m)
vcma_field = 2*vcma*voltage/barrier/(magnetization*thickness)
vcma_slope = gyro*vcma_field*z0*voltage_slope
exchange = 15e-12                               # J/m
mode_gap = gyro*2*exchange/magnetization*(1.8412/(diameter/2))**2
lead_conductivity = 50.0                        # W/(m K)
heating = current*voltage/(4*lead_conductivity*diameter/2)
shot_ratio = current/sc.e/4/L**2/(q0*sin2)

MHz = 2*np.pi*1e6
print(f"diameter, thickness: {diameter*1e9:.0f}, {thickness*1e9:.1f} nm")
print(f"magnetization: {magnetization/1e3:.0f} kA/m")
print(f"damping alpha: {alpha:.3f}; temperature: {temperature:.0f} K")
print(f"applied field B: {field*1e3:.0f} mT")
print(f"net demagnetizing field Bd: {bd_device*1e3:.0f} mT")
print(f"torque asymmetry lambda: {lam:.2f}")
print(f"polarization: {polarization:.3f}")
print(f"precession angle: {np.rad2deg(theta0):.0f} deg")
print(f"free-layer spin L: {L:.3e} hbar")
print(f"thermal energy kT: {sc.k*temperature/sc.e:.5f} eV")
print(f"frequency: {omega(z0, bd_device)/MHz/1e3:.3f} GHz")
print(f"threshold current: {threshold*1e3:.3f} mA")
print(f"operating current: {current*1e3:.3f} mA")
print(f"current/threshold: {current/threshold:.3f}")
print(f"noise rate q: {q0/1e6:.3f} 1/us")
print(f"relaxation rate gamma: {gamma0/1e6:.1f} 1/us")
print(f"rms angle fluctuation: "
      f"{np.rad2deg(np.sqrt(q0*sin2/2/gamma0)):.2f} deg")
print(f"nu: {nu0:.3f}; 1+nu^2: {1 + nu0**2:.2f}")
print(f"FWHM without nonlinearity, q/2pi: {q0/MHz:.4f} MHz")
print(f"FWHM, white-noise law: {width0/MHz:.3f} MHz")
print(f"the same FWHM as energy: {sc.hbar*width0/sc.e*1e9:.2f} neV")
print(f"angular FWHM/gamma: {width0/gamma0:.4f}")
print(f"FWHM, linearized full line shape: {line_device/MHz:.3f} MHz")
print(f"FWHM, nonlinear Fokker-Planck pole: {fp_device/MHz:.3f} MHz")
print(f"3 K Fokker-Planck broadening ratio: {cold_ratio:.3f}")
print("30 K phase variance: gamma*t, simulation, law (rad^2)")
for t, simulated, law in sim_rows:
    print(f"  {t:.2f}  {simulated:.5f}  {law:.5f}")
print("300 K scan: Bd (mT), nu, FWHM law, line shape, FP pole (MHz)")
for bd in (0.0, 0.005, 0.010, 0.020):
    q, gamma, nu = linear_theory(bd, temperature)
    print(f"  {bd*1e3:.0f}  {nu:.2f}  {white_width(bd, temperature)/MHz:.3f}"
          f"  {spectral_width(q/gamma, nu)*gamma/MHz:.3f}"
          f"  {fokker_planck_width(bd, temperature)/MHz:.3f}")
print("Neglected effects, rough inputs and sizes:")
print(f"parallel resistance-area: {resistance_area*1e12:.1f} ohm um^2")
print(f"junction voltage: {voltage:.3f} V")
print(f"barrier: {barrier*1e9:.1f} nm; field: {voltage/barrier/1e8:.2f} MV/cm")
print(f"field-like/damping-like torque: {field_like_ratio:.1f}")
print(f"FWHM with field-like torque linear in voltage, two signs: "
      f"{altered_width(field_like)/MHz:.2f}, "
      f"{altered_width(-field_like)/MHz:.2f} MHz")
print(f"voltage anisotropy coefficient: {vcma*1e15:.0f} fJ/(V m)")
print(f"voltage anisotropy field: {vcma_field*1e3:.2f} mT")
print(f"FWHM with voltage anisotropy (slope only, no steady Bd shift), two signs: "
      f"{altered_width(vcma_slope)/MHz:.2f}, "
      f"{altered_width(-vcma_slope)/MHz:.2f} MHz")
print(f"exchange stiffness: {exchange*1e12:.0f} pJ/m")
print(f"exchange gap to nonuniform mode: {mode_gap/MHz/1e3:.3f} GHz")
print(f"lead thermal conductivity: {lead_conductivity:.0f} W/(m K)")
print(f"Joule heating estimate: {heating:.1f} K")
print(f"spin shot noise/thermal noise: {shot_ratio:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
diameter, thickness: 100, 1.8 nm
magnetization: 1200 kA/m
damping alpha: 0.010; temperature: 300 K
applied field B: 500 mT
net demagnetizing field Bd: 10 mT
torque asymmetry lambda: 0.35
polarization: 0.592
precession angle: 60 deg
free-layer spin L: 9.136e+05 hbar
thermal energy kT: 0.02585 eV
frequency: 13.872 GHz
threshold current: 0.278 mA
operating current: 0.356 mA
current/threshold: 1.282
noise rate q: 1.146 1/us
relaxation rate gamma: 290.5 1/us
rms angle fluctuation: 2.20 deg
nu: 4.545; 1+nu^2: 21.66
FWHM without nonlinearity, q/2pi: 0.1825 MHz
FWHM, white-noise law: 3.952 MHz
the same FWHM as energy: 16.35 neV
angular FWHM/gamma: 0.0855
FWHM, linearized full line shape: 3.946 MHz
FWHM, nonlinear Fokker-Planck pole: 3.959 MHz
3 K Fokker-Planck broadening ratio: 21.657
30 K phase variance: gamma*t, simulation, law (rad^2)
  0.25  0.00034  0.00033
  1.00  0.00343  0.00339
  5.00  0.03470  0.03464
300 K scan: Bd (mT), nu, FWHM law, line shape, FP pole (MHz)
  0  0.00  0.182  0.182  0.183
  5  2.31  1.160  1.159  1.162
  10  4.55  3.952  3.946  3.959
  20  8.78  14.237  13.988  14.241
Neglected effects, rough inputs and sizes:
parallel resistance-area: 2.0 ohm um^2
junction voltage: 0.148 V
barrier: 1.0 nm; field: 1.48 MV/cm
field-like/damping-like torque: 0.2
FWHM with field-like torque linear in voltage, two signs: 3.66, 4.26 MHz
voltage anisotropy coefficient: 30 fJ/(V m)
voltage anisotropy field: 4.12 mT
FWHM with voltage anisotropy (slope only, no steady Bd shift), two signs: 3.35, 4.60 MHz
exchange stiffness: 15 pJ/m
exchange gap to nonuniform mode: 0.950 GHz
lead thermal conductivity: 50 W/(m K)
Joule heating estimate: 5.3 K
spin shot noise/thermal noise: 7.7e-04
ALL CHECKS PASSED
```
